# Where Near-Field Radiative Heat Is Deposited in a Local Absorber

## Problem

A hot half-space, the emitter, fills $z<-d$ and has uniform temperature $T_1$. A cooler half-space, the absorber, fills $z>0$ and has uniform temperature $T_2$. Vacuum separates them. Both media are isotropic and nonmagnetic, with local permittivities $\varepsilon_1(\omega)$ and $\varepsilon_2(\omega)$. The gap is so narrow that the fields carrying the heat are quasistatic in the gap and in both media.

(a) Find the net spectral flux $q_\omega(z)$ exchanged between the emitter and the part of the absorber below depth $z$.

(b) Neglect multiple reflections in the gap. What fraction of the heat survives to depth $z$, and within what depth is half of it deposited?

(c) Evaluate the result for $d=20$ nm, $T_1=400$ K and $T_2=300$ K. Both plates have one infrared band,
$$\varepsilon(\omega)=2.0+\frac{0.4\,\omega_0^2}{\omega_0^2-\omega^2-i\gamma\omega},$$
with $\omega_0=0.10$ eV and $\gamma=0.02$ eV. How good are the approximations?

The algebra uses Gaussian atomic units ($\hbar=e=m_e=1$) and the time factor $e^{-i\omega t}$, so that $\mathrm{Im}\,\varepsilon>0$ means absorption.

## Hints

1. Write $\mathbf E=-\nabla\phi$ and take one in-plane wavevector $k$ at a time. What does Laplace's equation say about the decay of $\phi$ with depth? Heating depends on the square of the field.
2. The sources are thermal fluctuations of the emitter's polarization. Match the potential and the normal displacement at both faces.
3. Without multiple reflections, the depth and the gap enter the integral over $k$ in one combination.

## Solution

### One wavevector

In a uniform layer without sources, $\nabla^2\phi=0$. With $\phi\propto e^{ikx}$ this becomes $\phi''=k^2\phi$, so in the absorber $\phi=De^{ikx-kz}$. The permittivity affects the amplitude $D$ but not the decay rate. With retardation the normal wavevector obeys $k_{z2}^2=\varepsilon_2\omega^2/c^2-k^2$. It reduces to $k_{z2}=ik$ when $k^2\gg|\varepsilon_2|\omega^2/c^2$.

Both field components have magnitude $k|\phi|$, hence
$$|\mathbf E|^2=2k^2|D|^2e^{-2kz}.$$
The mean absorbed power density is $\omega\,\mathrm{Im}\,\varepsilon_2|\mathbf E|^2/(8\pi)$, so it decays at the rate $2k$.

### Thermal sources and matching

The fluctuation-dissipation theorem gives each component of the emitter's polarization a variance per unit positive frequency of
$$\frac{2\Theta_1}{\pi\omega}\,\mathrm{Im}\,\chi_1\,\delta(\mathbf r-\mathbf r')=\frac{\Theta_1\,\mathrm{Im}\,\varepsilon_1}{2\pi^2\omega}\,\delta(\mathbf r-\mathbf r'),$$
where $\chi_1=(\varepsilon_1-1)/4\pi$ and $\Theta_j=\omega/(e^{\omega/k_BT_j}-1)$. Different components are uncorrelated. The zero-point part is omitted because it cancels in the net exchange.

Consider a sheet of polarization $Pe^{ikx}$ at distance $s$ behind the emitter surface. A charge sheet $\sigma e^{ikx}$ in this medium gives the potential $(2\pi\sigma/\varepsilon_1k)e^{-k|z-z_s|}$, whose slope jumps by the required $-4\pi\sigma/\varepsilon_1$.

- For $P$ along $z$, the charge is $-P\,\delta'(z-z_s)$. Differentiating the sheet potential gives the amplitude $a=(2\pi P/\varepsilon_1)e^{-ks}$ at the surface.
- For $P$ along $x$, the charge is $-ikP\,\delta(z-z_s)$, and the amplitude is $-i$ times the same value.
- For $P$ along $y$ there is no charge and no potential.

The sum over components for unit $P$ is therefore
$$\sum|a|^2=\frac{8\pi^2}{|\varepsilon_1|^2}e^{-2ks}.$$

Let $A$ be the amplitude reflected into the emitter. In the gap write $\phi=Be^{-k(z+d)}+Ce^{kz}$, and let $g=e^{-kd}$. Continuity of $\phi$ and of $\varepsilon\phi'$ gives
$$a+A=B+Cg,\qquad \varepsilon_1(-a+A)=-B+Cg,$$
$$Bg+C=D,\qquad -Bg+C=-\varepsilon_2D.$$

Subtracting the last equation from the third gives $D=2gB/(\varepsilon_2+1)$. The third then gives $C=D-Bg=-r_2gB$, where
$$r_j=\frac{\varepsilon_j-1}{\varepsilon_j+1}.$$
Multiply the first equation by $\varepsilon_1$ and subtract the second:
$$2\varepsilon_1a=(\varepsilon_1+1)B+(\varepsilon_1-1)Cg=(\varepsilon_1+1)B\,(1-Rg^2),\qquad R=r_1r_2.$$
Therefore
$$D=\frac{4\varepsilon_1\,a\,e^{-kd}}{(\varepsilon_1+1)(\varepsilon_2+1)(1-Re^{-2kd})}.$$
The denominator $1-Re^{-2kd}$ sums the repeated round trips across the gap.

### Flux at depth $z$

The power that the emitter's field delivers below $z$ is the loss integrated from $z$ to infinity. A monochromatic field has variance $|\mathbf E|^2/2$, so the loss per unit field variance is $\omega\,\mathrm{Im}\,\varepsilon_2/(4\pi)$. Collecting the factors,
$$q_\omega^{1\to2}=\int\!\frac{k\,dk}{2\pi}\int_z^\infty\!dz'\int_0^\infty\!ds\;\frac{\omega\,\mathrm{Im}\,\varepsilon_2}{4\pi}\,\frac{\Theta_1\mathrm{Im}\,\varepsilon_1}{2\pi^2\omega}\,2k^2e^{-2kz'}\sum|D|^2 .$$
From the results above,
$$\sum|D|^2=\frac{128\pi^2e^{-2k(d+s)}}{|\varepsilon_1+1|^2|\varepsilon_2+1|^2|1-Re^{-2kd}|^2}.$$
The integrals over $s$ and $z'$ give $1/2k$ and $e^{-2kz}/2k$, which turn the factor $2k^2$ into $1/2$. The prefactor is $\frac{1}{8\pi^3}\cdot\frac12\cdot128\pi^2=8/\pi$.

Since $r=1-2/(\varepsilon+1)$, we have $\mathrm{Im}\,r=2\,\mathrm{Im}\,\varepsilon/|\varepsilon+1|^2$. Two such factors change $8/\pi$ into $2/\pi$, and the measure $k\,dk/2\pi$ then leaves $1/\pi^2$.

For the return flow, exchange the roles of the media. The matching result is symmetric in $s$ and $z'$, so sources below $z$ heat the emitter through the same integral, with $\Theta_2$ in place of $\Theta_1$. Exchange within the absorber cancels because $T_2$ is uniform. The answer to (a) is
$$q_\omega(z)=\frac{\Theta_1-\Theta_2}{\pi^2}\int_0^\infty k\,dk\,\frac{\mathrm{Im}\,r_1\,\mathrm{Im}\,r_2\,e^{-2k(d+z)}}{|1-Re^{-2kd}|^2}.$$

### Single pass

Set the denominator to one. Because $\int_0^\infty ke^{-2kL}dk=1/(4L^2)$,
$$q_\omega(z)=\frac{(\Theta_1-\Theta_2)\,\mathrm{Im}\,r_1\,\mathrm{Im}\,r_2}{4\pi^2(d+z)^2}.$$
Frequency and depth stand in separate factors. The total flux $q=\int q_\omega\,d\omega$ therefore obeys
$$\boxed{\frac{q(z)}{q(0)}=\frac{d^2}{(d+z)^2}}$$
Setting this to one half gives $d+z_{1/2}=\sqrt2\,d$, or
$$z_{1/2}=(\sqrt2-1)\,d\approx0.414\,d .$$
Within this approximation, materials and temperatures set the amount of heat but not its relative profile. Each wave decays exponentially, but the gap passes a range of $k$, with weight $ke^{-2kd}$, and their sum is a power law.

The deposited density is $-dq/dz=2d^2q(0)/(d+z)^3$. A sum in real space gives the same power. The squared near field of randomly oriented dipoles falls as $1/r^6$. For a weakly polarizable emitter whose surface lies at distance $L=d+z$,
$$\int_L^\infty\!dh\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+h^2)^3}=\int_L^\infty\frac{\pi}{2h^4}\,dh=\frac{\pi}{6L^3}.$$
The absorber's surface multiplies the transmitted static field by a factor independent of $k$, so it leaves this dependence unchanged.

### Numbers

For $d=20$ nm the simple law gives $z_{1/2}=0.4142\times20=8.28$ nm, or 82.8 angstrom. Ninety per cent is deposited within $(\sqrt{10}-1)\times20=43.2$ nm. The net flux in the simple theory is $1.42\times10^5$ W/m².

Full fluctuational electrodynamics, with both polarizations, propagating waves and multiple reflections, gives $1.48\times10^5$ W/m² for the same plates. Its surviving fractions compare as follows.

| Depth | Simple law | Full theory |
|---|---|---|
| 5 nm | 0.640 | 0.649 |
| 20 nm | 0.250 | 0.266 |
| 100 nm | 0.028 | 0.043 |

The full half-depth is 8.64 nm, about 4% above the simple value. Reflections alone, in the quasistatic theory, give 8.41 nm. Retardation alone, with multiple reflections omitted, gives 8.62 nm, so it supplies most of the shift; the two shifts do not simply add.

The tail is less secure than the half-depth. The simple mean depth is $\int_0^\infty d^2/(d+z)^2\,dz=d=20$ nm, but the full theory gives about 710 nm. A channel with flux share $f$ contributes $f/(2\,\mathrm{Im}\,k_{z2})$ to the mean. Long waves at frequencies where the plate absorbs weakly have a small $\mathrm{Im}\,k_{z2}$, so a small share of heat can contribute much. Waves that propagate in the gap carry 0.66% of the flux. This is less than the excess of 0.015 at 100 nm, so waves evanescent in the gap also contribute to that excess.

### When the gap is narrow enough

One condition is $\sqrt{|\varepsilon|}\,\omega d/c\ll1$; at resonance its left side is 0.017. A second concerns the competing propagating waves. Their spectral flux cannot exceed the blackbody value $(\Theta_1-\Theta_2)\omega^2/(4\pi^2c^2)$. Compared with the single-pass near-field flux, this is negligible if
$$\left(\frac{\omega d}{c}\right)^2\ll\mathrm{Im}\,r_1\,\mathrm{Im}\,r_2 .$$
Waves that are evanescent in the gap but propagate inside weakly absorbing plates also compete. For plates of refractive index $n>1$ they can carry up to about $n^2-1$ times the blackbody value, so the left side must remain small after multiplication by $n^2$. Weak absorbers therefore need narrower gaps, especially when their index is high.

At a fixed photon energy of 0.10 eV, with $\varepsilon=2+2i$ and multiple reflections omitted, retardation changes $z_{1/2}/d$ by 0.00006 at 2 nm, 0.005 at 20 nm and 0.31 at 200 nm. The last change is comparable with 0.414 itself, although $\sqrt{|\varepsilon|}\,\omega d/c$ is then still only 0.17.

### Relation to a real calorimeter

The example is a weak-band model of a near-field calorimeter, and its parameters are rough. Its $\mathrm{Re}\,\varepsilon$ stays above 1, so its surfaces carry no phonon polariton, which requires $\mathrm{Re}\,\varepsilon$ near $-1$. A uniform 20 nm gap between large flat plates is demanding. Real polar dielectrics can also have several bands, some much stronger than this one.

To size that difference, keep the gap and temperatures but use a band with high-frequency permittivity 2.1, strength 0.7, resonance 0.13 eV and damping 0.01 eV. The largest $|R|$ then exceeds 3, so neglecting reflections is not justified near that frequency. The full half-depth falls to 6.80 nm, 18% below the simple value. One mechanism acts where $R$ is negative: the denominator $(1+|R|e^{-2kd})^2$ suppresses small $k$ most and favours shallow deposition. The calculation does not isolate its share.

Weakly damped polar crystals can deviate much more. For silicon carbide, take $\varepsilon=6.7\,(\omega_L^2-\omega^2-i\gamma\omega)/(\omega_T^2-\omega^2-i\gamma\omega)$ with $\omega_L$, $\omega_T$ and $\gamma$ equal to 969, 793 and 4.76 cm$^{-1}$. The full half-depth at the same gap and temperatures is then about 3.6 nm, less than half the simple value; a damping of 10 cm$^{-1}$ gives 4.4 nm. The simple law is a weak-reflection result, not a general rule for polar dielectrics.

The local description is doubtful in the outermost atomic layer. For a rough thickness of 0.3 nm, that layer receives 2.9% of the heat in the simple law.

Conduction also matters. Take a rough conductivity $\kappa=1$ W/(m K) and let the heat flow steadily into the plate. Spreading the source over depth, instead of placing it at the surface, lowers the surface temperature by $\int q\,dz/\kappa$. With the full flux and mean depth this is 0.10 K, small beside the 100 K difference. The gradient deeper in the plate is about 0.15 K per micrometre, however, so a millimetre of plate would sustain a drop of about 150 K. An emitter of the same conductivity has the same gradient. Thus $T_1$ and $T_2$ must be read as temperatures near the facing surfaces, not at the backs of the plates.

## Variation 1: the first reflection correction

*How does a small $R$ move the half-depth?*

To first order, $|1-Re^{-2kd}|^{-2}=1+2\,\mathrm{Re}R\,e^{-2kd}$. The extra exponential replaces $d+z$ by $2d+z$. With $u=z/d$,
$$\frac{q_\omega(z)}{q_\omega(0)}=\frac{(1+u)^{-2}+2\,\mathrm{Re}R\,(2+u)^{-2}}{1+\tfrac12\mathrm{Re}R}.$$
Put $u=\sqrt2-1+\delta$. Then $(1+u)^{-2}\approx\frac12-\delta/\sqrt2$, and in the correction term $(2+u)^{-2}\approx(1+\sqrt2)^{-2}=3-2\sqrt2$. Setting the ratio to one half gives
$$\tfrac12-\frac{\delta}{\sqrt2}+2(3-2\sqrt2)\,\mathrm{Re}R=\tfrac12+\tfrac14\mathrm{Re}R,$$
$$\delta=2\sqrt2\left(\tfrac{23}{8}-2\sqrt2\right)\mathrm{Re}R\approx0.132\,\mathrm{Re}R .$$
While $|R|$ is small, a positive $\mathrm{Re}R$ favours small $k$ and deeper deposition. For a spectrum, multiply the half-depth condition by the single-pass flux at each frequency and integrate; $\mathrm{Re}R$ is replaced by its flux-weighted mean.

In the weak-band example $\mathrm{Re}R$ is 0.195 at resonance, but its weighted mean is 0.049. The prediction is $20\,(0.4142+0.1317\times0.0494)=8.41$ nm, in agreement with the quasistatic calculation that keeps all reflections.

## Variation 2: a good conductor

*Both plates have $\varepsilon=-3000+3000i$ at 0.10 eV, and the gap is 100 nm. Does half the heat at this frequency still go within $0.414d$, and is that a useful estimate?*

The simple law would give 41.4 nm, but the field is not quasistatic inside the metal. Write $k_{z2}=p+i\eta$ with $p,\eta>0$. Then
$$p^2-\eta^2=\mathrm{Re}\,\varepsilon_2\,\frac{\omega^2}{c^2}-k^2,\qquad 2p\eta=\mathrm{Im}\,\varepsilon_2\,\frac{\omega^2}{c^2}.$$
Increasing $k$ lowers $p^2-\eta^2$ at fixed $p\eta$, so $\eta$ must grow. Its smallest value, at $k=0$, is $1/\delta_s$, where $\delta_s=32.8$ nm is the skin depth of the field.

Every wave's flux thus falls at least as fast as $e^{-2z/\delta_s}$, whatever its polarization. This gives the bound
$$z_{1/2}\le\tfrac12\delta_s\ln2\approx11.4\ \text{nm}.$$
The full theory gives 10.7 nm. More than half the heat is indeed deposited within $0.414d$, but that length overestimates the half-depth about fourfold. Here the skin depth, not the gap, limits the penetration. The calculation assumes a local permittivity. It may fail in a metal whose electrons travel a distance comparable with the skin depth before they collide or the field changes. The numerical output below lists the values used.

## Computed values

```
Gap: 20.0 nm
Emitter temperature: 400 K
Absorber temperature: 300 K
High-frequency permittivity: 2.0 (no unit)
Band strength: 0.4 (no unit)
Band resonance: 0.10 eV
Band damping: 0.02 eV
Permittivity at resonance: 2.000+2.000j (no unit)
Reflection r at resonance: 0.5385+0.3077j (no unit)
Product R at resonance: 0.1953+0.3314j (no unit)
Retardation parameter at resonance: 0.0170 (no unit)
Half-depth over gap, simple law: 0.414214 (no unit)
Half-depth, simple law: 8.284 nm
Half-depth, simple law: 82.84 angstrom
90 percent depth, simple law: 43.25 nm
Mean depth, simple law: 20.00 nm
Net flux, simple theory: 1.4201e+05 W/m^2
Net flux, full theory: 1.4780e+05 W/m^2
Survival to 5 nm, simple law: 0.6400 (no unit)
Survival to 5 nm, full theory: 0.6491 (no unit)
Survival to 20 nm, simple law: 0.2500 (no unit)
Survival to 20 nm, full theory: 0.2660 (no unit)
Survival to 100 nm, simple law: 0.0278 (no unit)
Survival to 100 nm, full theory: 0.0431 (no unit)
Flux-weighted mean Re R: 0.0494 (no unit)
Half-depth shift coefficient: 0.13173 (no unit)
Half-depth, first order in R: 8.414 nm
Half-depth, quasistatic with reflections: 8.408 nm
Half-depth, full theory: 8.638 nm
Propagating share of full flux: 0.656 percent
Mean depth, full theory: 707.8 nm
Strong band: high-frequency permittivity 2.1, strength 0.7 (no unit)
Strong band: resonance 0.13 eV, damping 0.01 eV
Strong band, largest |R|: 3.073 (no unit)
Strong band half-depth, quasistatic: 6.731 nm
Strong band half-depth, full theory: 6.800 nm
Rough atomic layer thickness: 0.3 nm
Heat in that layer, simple law: 2.93 percent
Rough thermal conductivity: 1.0 W/(m K)
Internal temperature scale: 0.1046 K
Conductor test: photon energy 0.10 eV
Conductor test: permittivity -3000+3000j (no unit)
Conductor test: gap 100 nm
Conductor field skin depth: 32.79 nm
Conductor half-depth, simple law: 41.42 nm
Conductor half-depth, full theory: 10.68 nm
Retardation error of half-depth/gap at 200 nm: 3.08e-01 (no unit)
Retardation error of half-depth/gap at 20 nm: 4.87e-03 (no unit)
Retardation error of half-depth/gap at 2 nm: 6.33e-05 (no unit)
```
